Cubic average of a random SiGe supercell: what does one change do?

QUESTION

I have a model elastic tensor for a random SiGe supercell with equal numbers of Si and Ge atoms and its cube axes along x, y, z. The assumed values, in GPa, are:

C11, C22, C33 = 148, 145, 142
C12, C13, C23 = 57, 55, 53
C44, C55, C66 = 72, 74, 76

The other twelve entries are non-zero too. I average over the cubic point group to get c11, c12, c44. How do these, and the Voigt bulk and shear moduli K and G, respond to one change at a time?

(a) C33 rises by 6 GPa.
(b) C23 rises by the same amount.
(c) C44 does.
(d) C16 does.
(e) The tensor stays, but I average with cube axes along x+y, y−x and z.

ANSWER

Convention: 4, 5, 6 mean yz, xz, xy, with engineering shear strains.

What the average does

Each of your twelve other entries changes sign under some half-turn about a cube axis, so it averages to zero. Threefold rotations permute x, y, z and average the rest:

c11 = (C11 + C22 + C33)/3
c12 = (C12 + C13 + C23)/3
c44 = (C44 + C55 + C66)/3

The remaining operations leave this unchanged. Rotations preserve the norm √(Cijkl Cijkl), so the group average is an orthogonal projection: it gives the nearest tensor, in that norm, with cubic symmetry about these axes.

With repeated indices summed, K = Ciijj/9 and G = (3Cijij − Ciijj)/30 are rotation invariants. The average therefore preserves them:

K = (c11 + 2c12)/3
G = (c11 − c12 + 3c44)/5

Your starting point is c11 = 145, c12 = 55.0, c44 = 74.0, K = 85.0 and G = 62.4 GPa.

Signs first

(a) c11 rises, and so do K and G.
(b) c12 rises. K rises, but G falls, because c12 enters G with a minus sign.
(c) c44 and G rise; K contains no c44.
(d) Nothing moves.
(e) K and G cannot move, but the cubic constants can. A unit strain along x is half an in-plane dilation plus half the shear xx − yy. Turning the axes keeps the dilation and replaces the shear by one on xy. Averaged over the two in-plane axes, the shear part of the stiffness changes from (C11 + C22 − 2C12)/4 = 44.8 GPa to C66 = 76 GPa. So c11 rises. Fixed K then makes c12 fall, and fixed G makes c44 fall.

Now the sizes

Write δ for your 6 GPa.

(a) Δc11 = δ/3 = 2.00 GPa, ΔK = δ/9 = 0.667 GPa, ΔG = δ/15 = 0.400 GPa.
(b) Δc12 = δ/3, ΔK = 2δ/9 = 1.33 GPa, twice that in (a). G drops by δ/15.
(c) Δc44 = δ/3, ΔK = 0, ΔG = δ/5 = 1.20 GPa.
(d) All five changes are zero.
(e) Two of the three axes turn, so

Δc11 = (2/3)[C66 − (C11 + C22 − 2C12)/4] = 20.8 GPa.

From ΔK = 0, Δc12 = −Δc11/2. Putting that into ΔG = 0 gives Δc44 = −Δc11/2 as well. Both fall by 10.4 GPa, leaving c11 = 166, c12 = 44.6 and c44 = 63.6 GPa.

So unchanged K and G don't show that you averaged about the right axes. Check the orientation before you average.